# Spacing of misfit dislocations in a fully relaxed film: verification in Python

```python
"""Spacing of misfit dislocations in a fully relaxed epitaxial film.

Result under test: S = b / |f|
  S : distance between neighbouring parallel misfit dislocations
  b : Burgers component in the interface and perpendicular to the line,
      measured in the relaxed film (equal to the film plane spacing)
  f : mismatch (film spacing - substrate spacing) / substrate spacing
The spacing is measured independently by pairing two rows of lattice planes
and locating the places where the pairing slips by one plane.
"""
import itertools
import numpy as np


def counted_spacing(substrate_spacing, film_spacing, n_planes=200000):
    """Mean distance between slips in the pairing, and number of slips."""
    # The small offset avoids planes lying exactly halfway between partners.
    positions = film_spacing * np.arange(n_planes)
    partner = np.floor(positions / substrate_spacing + 0.5 + 0.013)
    slips = positions[1:][np.diff(partner) != 1]
    return (slips[-1] - slips[0]) / (len(slips) - 1), len(slips)


b = 0.192   # nm
f = 0.04

# Formula against the count, for mismatches of both signs.
# Each end of the row can be uncertain by one film plane.
for mismatch in (0.04, 0.0137, 0.073, -0.04, -0.0211):
    measured, n_slips = counted_spacing(b / (1 + mismatch), b)
    assert abs(measured - b / abs(mismatch)) < 2 * b / (n_slips - 1)

spacing = b / f
film_plane = b
substrate_plane = b / (1 + f)
spacing_counted, n_found = counted_spacing(substrate_plane, film_plane)
film_planes_per_period = spacing / film_plane
substrate_planes_per_period = spacing / substrate_plane
assert abs(film_planes_per_period - 25) < 1e-9
assert abs(substrate_planes_per_period - 26) < 1e-9

# Variant: the given b belongs to the substrate lattice instead.
spacing_variant = b * (1 + f) / f
variant_counted, n_variant = counted_spacing(b, b * (1 + f))
assert abs(variant_counted - spacing_variant) < 2 * b / (n_variant - 1)

# 60-degree dislocation, fcc lattice, (001) interface, line along [110].
a = 2 * np.sqrt(2) * b
line = np.array([1, 1, 0]) / np.sqrt(2)
across = np.array([-1, 1, 0]) / np.sqrt(2)
burgers = a / 2 * np.array([0, 1, 1])
burgers_length = np.linalg.norm(burgers)
angle = np.degrees(np.arccos(burgers @ line / burgers_length))
edge_component = burgers @ across
points = np.array([p for p in itertools.product(range(-3, 4), repeat=3)
                   if sum(p) % 2 == 0]) * a / 2
levels = np.unique(np.round(points @ across, 9))
plane_gap = np.diff(levels).min()
assert abs(angle - 60) < 1e-9
assert abs(edge_component - plane_gap) < 1e-8
assert abs(edge_component - burgers_length / 2) < 1e-12

# Strain left in the film when the dislocations are too far apart.
wide_spacing = burgers_length / f
strain_left = 1 / (1 + f - b / wide_spacing) - 1
strained_plane = b * (1 + strain_left)
wide_counted, n_wide = counted_spacing(substrate_plane, strained_plane)
assert abs(wide_counted - wide_spacing) < 2 * b / (n_wide - 1)
strain_estimate = -(f - b / wide_spacing)
assert abs(strain_left - strain_estimate) < f**2

print(f"mismatch f: {100 * f:.1f} %")
print(f"in-plane edge Burgers component b: {b:.3f} nm")
print(f"film plane spacing: {film_plane:.4f} nm")
print(f"substrate plane spacing: {substrate_plane:.4f} nm")
print(f"dislocation spacing b/f: {spacing:.3f} nm")
print(f"dislocation spacing from plane count: {spacing_counted:.3f} nm")
print(f"dislocations found in the count: {n_found} (number)")
print(f"film planes per period: {film_planes_per_period:.0f} (number)")
print(f"substrate planes per period: "
      f"{substrate_planes_per_period:.0f} (number)")
print(f"dislocations per length: {1 / spacing:.4f} per nm")
print(f"spacing if b is the substrate value: {spacing_variant:.3f} nm")
print(f"same, from plane count: {variant_counted:.3f} nm")
print(f"angle between Burgers vector and line: {angle:.1f} degrees")
print(f"full Burgers vector length: {burgers_length:.3f} nm")
print(f"its in-plane edge component: {edge_component:.3f} nm")
print(f"upright plane spacing from lattice points: {plane_gap:.3f} nm")
print(f"spacing if full length is wrongly used: {wide_spacing:.3f} nm")
print(f"film strain left at that spacing: {100 * strain_left:.2f} %")
print(f"first-order estimate of it: {100 * strain_estimate:.2f} %")
print(f"plane count for that strained film: {wide_counted:.3f} nm")
print("checks complete")
```

Running it gives:

```
mismatch f: 4.0 %
in-plane edge Burgers component b: 0.192 nm
film plane spacing: 0.1920 nm
substrate plane spacing: 0.1846 nm
dislocation spacing b/f: 4.800 nm
dislocation spacing from plane count: 4.800 nm
dislocations found in the count: 8000 (number)
film planes per period: 25 (number)
substrate planes per period: 26 (number)
dislocations per length: 0.2083 per nm
spacing if b is the substrate value: 4.992 nm
same, from plane count: 4.992 nm
angle between Burgers vector and line: 60.0 degrees
full Burgers vector length: 0.384 nm
its in-plane edge component: 0.192 nm
upright plane spacing from lattice points: 0.192 nm
spacing if full length is wrongly used: 9.600 nm
film strain left at that spacing: -1.96 %
first-order estimate of it: -2.00 %
plane count for that strained film: 9.600 nm
checks complete
```
